\section*{Antiphase-domain coarsening and the late-time decay of excess resistivity}

\section*{The problem}

An ordered alloy can begin to order on different sublattices in different places. The regions that result, antiphase domains, are separated by walls that reflect some of the conduction electrons. During an anneal at fixed temperature below the ordering temperature the domains grow, wall area disappears, and the resistivity falls. The task is to find how the wall contribution depends on time.

The following assumptions hold throughout unless a part says otherwise.
\begin{itemize}
\item Order inside the domains has reached its equilibrium value, so the walls are the only part of the structure that still evolves.
\item All walls have the same energy and the same mobility, independent of orientation, and nothing pins them.
\item Domains are much wider than a wall and much smaller than the grains and the film thickness.
\item Wall normals are distributed isotropically. Reflection is weak, specular and incoherent from one wall to the next.
\end{itemize}
Let $S$ be the wall area per unit volume. The domain size $L$ is the mean distance between walls along a random straight line. The excess resistivity $\Delta\rho$ is measured relative to the same alloy, equally ordered and at the same reading temperature, without walls.

\section*{(a) How fast does a curved wall move?}

\textit{For two variants, let the order parameter obey}
\begin{equation}
\frac{\partial\eta}{\partial t}=M\nabla^2\eta-W'(\eta),
\end{equation}
\textit{where $W$ has two minima of equal depth. Find the velocity of a gently curved wall.}

\subsection*{Solution}

A flat wall at rest has a profile $q(x)$ with $Mq''=W'(q)$. Multiplying by $q'$ and integrating gives $\tfrac12Mq'^2=W(q)+\text{const}$. Since $q'$ vanishes on both sides, $W$ must be equal there; this is why equal depths are needed for a wall at rest.

Let $r$ be distance along the wall normal $\mathbf m$, and let $\kappa=\nabla\cdot\mathbf m$ be the sum of the principal curvatures. With $\eta=q(r-r_w(t))$,
\begin{equation}
\nabla^2\eta=q''+\kappa q',\qquad \frac{\partial\eta}{\partial t}=-\dot r_w q'.
\end{equation}
Insertion into the equation of motion gives
\begin{equation}
-\dot r_wq'=\underbrace{Mq''-W'(q)}_{0}+M\kappa q'
\quad\Rightarrow\quad \dot r_w=-M\kappa .
\end{equation}
This is the leading order in wall width divided by radius of curvature, because $\kappa$ was taken as constant across the wall. The shape of $W$ has dropped out.

For a sphere with outward normal, $\kappa=2/R$. Then $\dot R=-2M/R$, so $d(R^2)/dt=2R\dot R=-4M$: the sphere shrinks. Simulated spheres with two different reaction terms gave rates of $4.009$ and $3.985$ in units of $M$, within $0.4\%$ of the predicted 4.

\section*{(b) How does the domain size grow?}

\textit{Find the rate of loss of wall area. Then assume that the pattern is statistically self-similar, and find $L(t)$.}

\subsection*{Solution}

Move a small patch of wall, with principal radii $R_1,R_2$, by $\delta$ along its normal. Its area changes by the factor
\begin{equation}
\frac{(R_1+\delta)(R_2+\delta)}{R_1R_2}
=1+\delta\left(\frac1{R_1}+\frac1{R_2}\right)+O(\delta^2)
=1+\kappa\delta+O(\delta^2).
\end{equation}
In a time $dt$ the displacement is $\delta=-M\kappa\,dt$, so each patch loses the fraction $M\kappa^2dt$ of its area. Summing over all walls,
\begin{equation}
\frac{dS}{dt}=-M\langle\kappa^2\rangle S, \label{loss}
\end{equation}
where the average is weighted by area.

With more than two variants, walls meet along lines. If such a line moves with velocity $\mathbf u$, sheet $i$ gains area at the rate $\mathbf b_i\cdot\mathbf u$ per unit length of line, where $\mathbf b_i$ is the unit vector that lies in the sheet and points out of it across the line. Equal wall tensions balance when $\sum_i\mathbf b_i=0$. The line terms then cancel, and Eq.~\eqref{loss} still holds.

Self-similarity means that patterns at different times differ statistically by a change of scale alone. Curvature is an inverse length, and so is $S$. Hence $\langle\kappa^2\rangle=cS^2$ with a constant number $c$, and
\begin{equation}
\frac{dS}{dt}=-cMS^3,\qquad
\frac{d}{dt}\frac1{S^2}=-\frac{2}{S^3}\frac{dS}{dt}=2cM .
\end{equation}

To convert $S$ to $L$, consider a random line. A patch $dA$ whose normal makes an angle with cosine $\pm\mu$ to the line presents the projected area $\mu\,dA$. For isotropic normals $\mu$ is uniform between 0 and 1, so the number of crossings per unit length is
\begin{equation}
\frac1L=S\int_0^1\mu\,d\mu=\frac S2,\qquad L=\frac2S .
\end{equation}
Therefore $L^2=4/S^2$, and
\begin{equation}
L^2=L_0^2+Kt,\qquad K=8cM. \label{growth}
\end{equation}

Self-similarity has been assumed, not proved. A simulation of two variants in a periodic box of $128^3$ cells supports it over a limited range. While $L$ grew from 19 to 35 cells, the logarithmic loss of area was $0.582$, and the measured curvature inserted in Eq.~\eqref{loss} gave $0.585$. The value of $c$ was $3.70$ in an early group of samples and $3.51$ in a late group, a fall of $5\%$. These values give $8c=29.6$ and $28.1$; a straight-line fit of $L^2$ against time gave $K/M=29.5$.

A simulation of four variants gave $K/M=8.4$, smaller by a factor of $3.5$. This value comes from a single run over a short range, so only its rough size is established. If $K=8cM$ holds for this run, four-variant walls have a smaller mean squared curvature at the same $S$; that curvature was not measured. A plausible cause, not tested separately, is that junctions hold the walls flatter. The simulated walls are about 5 cells wide (10 to $90\%$), so $L$ is only 4 to 7 wall widths for two variants and fewer for four, and the thin-wall assumption is met only roughly. The gain in $L^2$ after the first sample followed time to the power $0.94$ for two variants and $0.89$ for four, where Eq.~\eqref{growth} requires 1. Each value comes from one run over a short range, too short to establish the exponent by itself.

\section*{(c) What resistivity do the walls add?}

\textit{A wall reflects an electron with probability $R(\mu)$, where $\mu$ is the cosine of the angle of incidence. Find the excess resistivity of a free-electron metal to first order in reflection.}

\subsection*{Solution}

Let an electron travel along the unit vector $\mathbf n$. Specular reflection at a wall with normal $\mathbf m$ reverses the normal component:
\begin{equation}
\mathbf n\to\mathbf n-2(\mathbf n\cdot\mathbf m)\mathbf m .
\end{equation}
The component along the original direction changes by $-2\mu^2$. The transverse changes average to zero, because the wall normals are symmetric about $\mathbf n$. Per unit path the electron meets $S\mu\,d\mu$ walls in the interval $d\mu$, and a fraction $R(\mu)$ of these encounters are reflections. Directional memory is therefore lost at the rate
\begin{equation}
\frac1{l_w}=S\int_0^1\mu\,R(\mu)\,2\mu^2\,d\mu
=\frac4L\int_0^1\mu^3R(\mu)\,d\mu\equiv\frac pL . \label{moment}
\end{equation}
One factor $\mu$ comes from the rate of encounters and two from the loss of forward momentum. If $R$ is constant, the integral is $R/4$ and $p=R$.

If successive collisions are uncorrelated, the rates per unit path add:
\begin{equation}
\frac1l=\frac1{l_0}+\frac pL ,
\end{equation}
where $l_0$ is the mean free path without walls. The free-electron conductivity is $\sigma=ne^2l/(mv_F)$. With $n=k_F^3/(3\pi^2)$ and $mv_F=\hbar k_F$,
\begin{equation}
\sigma=\frac{e^2k_F^2}{3\pi^2\hbar}\,l,
\qquad \rho l=\frac{3\pi^2\hbar}{e^2k_F^2}.
\end{equation}
The product $\rho l$ depends on the electron density alone. Hence
\begin{equation}
\rho=\frac{(\rho l)}{l_0}+\frac{(\rho l)\,p}{L},
\qquad \Delta\rho=\frac{(\rho l)\,p}{L}. \label{size}
\end{equation}
To this order $\Delta\rho$ does not contain $l_0$. An electron that returns to the same frozen walls makes correlated collisions, which enter at the next order in reflection. Equation~\eqref{size} therefore should not be extended to strongly reflecting walls.

\section*{(d) What is $p$ for a thin barrier?}

\textit{Model the wall as the potential $\Lambda\delta(x)$, where $\Lambda$ is barrier height times width. Find $R(\mu)$ and $p$.}

\subsection*{Solution}

Motion parallel to the wall is unaffected. For normal wavenumber $k=k_F\mu$, take $\psi=e^{ikx}+re^{-ikx}$ on the left and $\psi=te^{ikx}$ on the right. Continuity gives $t=1+r$. Integrating the Schr\"odinger equation across the barrier gives the jump in slope,
\begin{equation}
ikt-ik(1-r)=2g\,t,\qquad g=\frac{m\Lambda}{\hbar^2}.
\end{equation}
With $t=1+r$ the left side is $2ikr$. Thus $ikr=g(1+r)$, so $r=g/(ik-g)$ and
\begin{equation}
R(\mu)=|r|^2=\frac{g^2}{k^2+g^2}=\frac{\beta^2}{\beta^2+\mu^2},
\qquad \beta=\frac{m\Lambda}{\hbar^2k_F}.
\end{equation}
For the moment in Eq.~\eqref{moment}, write $\mu^3/(\mu^2+\beta^2)=\mu-\beta^2\mu/(\mu^2+\beta^2)$. Then
\begin{align}
p&=4\beta^2\left[\int_0^1\mu\,d\mu
-\beta^2\int_0^1\frac{\mu\,d\mu}{\mu^2+\beta^2}\right]\nonumber\\
&=4\beta^2\left[\frac12-\frac{\beta^2}{2}\ln\frac{1+\beta^2}{\beta^2}\right]
=2\beta^2\left[1-\beta^2\ln\left(1+\frac1{\beta^2}\right)\right].
\end{align}
For a weak barrier $p\to2\beta^2$, twice the reflection probability $\beta^2$ at normal incidence, because oblique electrons are reflected more readily. Grazing electrons are reflected almost fully even by a weak barrier, but the weight $\mu^3$ makes their contribution small.

\section*{(e) What is the law of decay?}

\textit{Combine the results. Find the late-time limit, its first correction, the early-time limit, and the effect of an error in the baseline.}

\subsection*{Solution}

Equations~\eqref{growth} and \eqref{size} give
\begin{equation}
\Delta\rho(t)=\frac{(\rho l)\,p}{\sqrt{L_0^2+Kt}} . \label{full}
\end{equation}
Define the crossover time $t_0=L_0^2/K$. For $t\gg t_0$,
\begin{equation}
\Delta\rho=\frac{(\rho l)\,p}{\sqrt{Kt}}\left(1+\frac{t_0}{t}\right)^{-1/2}
\simeq\frac{(\rho l)\,p}{\sqrt{Kt}}\left(1-\frac{t_0}{2t}\right).
\end{equation}
The leading term is the inverse-square-root decay. It no longer contains $L_0$. In this regime, at fixed temperature, halving the excess takes four times the annealing time.

For $t\ll t_0$ the decay is linear instead: $\Delta\rho\simeq[(\rho l)p/L_0](1-t/2t_0)$. The logarithmic slope connects the two limits:
\begin{equation}
\frac{d\ln\Delta\rho}{d\ln t}=-\frac12\,\frac{Kt}{L_0^2+Kt}
=-\frac12\,\frac{t}{t+t_0}. \label{slope}
\end{equation}

Equation~\eqref{full} also gives $1/\Delta\rho^2=(L_0^2+Kt)/[(\rho l)p]^2$. A plot of $1/\Delta\rho^2$ against $t$ is thus straight from the start, within this model, and needs no prior knowledge of $L_0$. It does need the correct baseline. If the subtracted resistivity is too low by a constant $\epsilon$, the apparent excess is $\Delta\rho+\epsilon$, and its slope is
\begin{equation}
\frac{d\ln(\Delta\rho+\epsilon)}{d\ln t}
=\frac{\Delta\rho}{\Delta\rho+\epsilon}\,
\frac{d\ln\Delta\rho}{d\ln t}. \label{baseline}
\end{equation}
For $\epsilon>0$ the decay looks too slow, increasingly so as $\Delta\rho$ falls.

\section*{(f) How large is the effect in a film?}

\textit{Take the rough regime of Cu$_3$Au, which has four translation variants, annealed at 620~K and read at 300~K. Use $M=0.001$~nm$^2$/s, $L_0=5$~nm, $k_F=12.5$~nm$^{-1}$, $\Lambda=0.2$~eV\,nm and a background resistivity of $5~\mu\Omega$\,cm. Find the excess after 1, 4, 16 and 64~h, and judge the assumptions.}

\subsection*{Solution}

The four-variant simulation gives $K=8.395\times0.001=0.0084$~nm$^2$/s. The crossover time is
\begin{equation}
t_0=\frac{25~\text{nm}^2}{0.008395~\text{nm}^2/\text{s}}
\approx2980~\text{s}=0.83~\text{h}.
\end{equation}
The barrier has $\beta=0.210$, so $\beta^2=0.0441$ and
\begin{equation}
p=2(0.0441)\,[1-0.0441\times3.165]=0.0759 .
\end{equation}
The free-electron product is $\rho l=7.785\times10^{-16}~\Omega\,\text{m}^2=77.85~\mu\Omega\,\text{cm\,nm}$. Thus $(\rho l)p=5.91~\mu\Omega$\,cm\,nm, and the initial excess is $5.91/5=1.18~\mu\Omega$\,cm.

At 16~h, $Kt=0.008395\times57600=484$~nm$^2$. Then $L=\sqrt{25+484}=22.6$~nm and $\Delta\rho=5.91/22.6=0.262~\mu\Omega$\,cm. The other times follow in the same way:
\begin{center}
\begin{tabular}{cccc}
$t$ (h) & $L$ (nm) & $\Delta\rho$ ($\mu\Omega$\,cm) & late limit ($\mu\Omega$\,cm)\\
1 & 7.4 & 0.795 & 1.074\\
4 & 12.1 & 0.489 & 0.537\\
16 & 22.6 & 0.262 & 0.269\\
64 & 44.3 & 0.133 & 0.134
\end{tabular}
\end{center}
Relative to the full law, the late-time formula is too high by $35\%$ at 1~h and by $0.6\%$ at 64~h, since the ratio of the two is $\sqrt{1+t_0/t}$. The slope at 64~h is $-0.494$. The third digit serves this comparison; the rough inputs do not support it as a prediction. A value of $K$ larger by $23\%$, for example, would alone lower the late excess by about $10\%$.

\paragraph{Correlated reflections.} The background mean free path is $77.85/5=15.6$~nm, about three times $L_0$. The initial ratio of wall to background scattering is $0.24$. Electrons traced through a frozen two-variant pattern, with a free path of $2L$, gave $p=0.0734$, which is $3\%$ below the first-order value. That difference includes sampling and step errors as well as correlated hits. The tracing stops at the first background collision, so it omits what the frozen walls do to an electron afterwards and does not bound the error of Eq.~\eqref{size}. Parallel walls indicate the possible size of that error. With no background collisions between them, incoherent reflections in series replace $R$ by $R/(1-R)=\beta^2/\mu^2$ in Eq.~\eqref{moment}. Averaging the resulting rates over angle would give $p=2\beta^2=0.088$, $16\%$ above the first-order value. Without background collisions, however, the directions conduct in parallel, and the free paths must be averaged instead. Along the normal this gives $l=3\int_0^1\mu^2\,[\mu/(2S\beta^2)]\,d\mu=3/(8S\beta^2)$; one third of its inverse corresponds to $p=16\beta^2/9=0.078$, only $3\%$ above. With isotropic background scattering, the Boltzmann equation for equally spaced parallel walls at the sizes in the table gives a $p$ that is 9 to $12\%$ above the first-order value if the resistivity is averaged over wall orientation, and from $19\%$ below (1~h) to $6\%$ above (64~h) if the conductivity is averaged. The excesses in the table may therefore be off by 10 to $20\%$ in either direction, about as much as the $14\%$ by which the logarithmic term lowers $p$ from $2\beta^2$. The free path is close to $2L$ at 1~h and shorter relative to $L$ later; the initial state lies outside the traced case.

\paragraph{The real alloy.} Cu$_3$Au does order into four translation variants below a temperature somewhat above 620~K. The mobility, initial size, barrier area and Fermi wavenumber used here are round choices, not measured values. One free electron per atom would give $k_F\approx13.1$~nm$^{-1}$, which lowers every excess in the table by about $16\%$ at the same barrier area and domain size. The thin barrier is itself a stand-in: a real antiphase wall shifts the phase of the superlattice potential and need not act as a net barrier. Its reflection can be strongest near a superlattice Bragg condition, so $R(\mu)$ and $p$ for the real alloy would need a calculation with its band structure. The barrier shape matters greatly: a barrier 0.25~nm wide with the same area gives $p=0.027$, which lowers every excess in the table to about $36\%$ of its value. It does not alter the time dependence. Real walls in this alloy also have an energy that depends on orientation, which the simulation leaves out. This can change $K$ by an amount not estimated here, and if walls become faceted or pinned, Eq.~\eqref{growth} itself can fail.

\paragraph{Drift of order.} Suppose, as a rough model, that incomplete order adds $7(1-s^2)~\mu\Omega$\,cm, where $s$ is the degree of order. A sample with $s=0.89$ compared with a baseline at $s=0.90$ then has an offset $7(0.90^2-0.89^2)=0.125~\mu\Omega$\,cm, almost as large as the wall term at 64~h. If this offset is constant in time, Eq.~\eqref{baseline} changes the apparent slope there from $-0.494$ to
\begin{equation}
-0.494\times\frac{0.133}{0.133+0.125}\approx-0.25 .
\end{equation}
Of the offsets estimated here, this is the most serious obstacle to seeing the exponent. Cooling to the reading temperature must therefore leave the same degree of order in every sample.

\paragraph{Temperature and thickness.} If the background is taken as proportional to temperature, a 1~K error in the reading shifts it by $5/300=0.017~\mu\Omega$\,cm, or $12\%$ of the excess at 64~h. For an assumed activation energy of 2~eV, a furnace 5~K too hot raises $K$ by a factor of $1.35$ and lowers the late excess by $14\%$. In a film 50~nm thick, $L$ would reach the thickness at 82~h according to Eq.~\eqref{growth}. The three-dimensional law must lose validity before then, so the 64~h entry applies to a considerably thicker film with grains much larger than 44~nm. The inverse-square-root regime is thus a window: it opens when $t\gg t_0$ and closes when the domains feel the surfaces or the grain boundaries. The remaining values are in the numerical output.

\section*{Calculated quantities}
\begin{verbatim}
SIMULATED WALL MOTION (grid units, M = 1)
sphere shrink rate, logarithmic well (theory 4): 4.009
sphere shrink rate, cubic reaction (theory 4): 3.985
two variants, L at first sample: 19.11 cells
two variants, L at last sample: 34.55 cells
S L / 2 (theory 1): 0.9993
log area loss, observed: 0.5818
log area loss, from squared curvature: 0.5852
c, early samples: 3.698
c, late samples: 3.507
two variants, K/M: 29.45
two variants, power of time in L^2 gain (theory 1): 0.9417
four variants, K/M: 8.395
four variants, power of time in L^2 gain (theory 1): 0.8947
WALL REFLECTION
Fermi wavenumber: 12.5 1/nm
barrier area: 0.2 eV nm
beta: 0.21
reflection at normal incidence: 0.04223
p, formula: 0.07588
p, electrons traced with free path 2L: 0.07336
ANNEALING EXAMPLE (rough Cu3Au regime)
annealing temperature: 620 K
reading temperature: 300 K
wall mobility M: 0.001 nm^2/s
initial domain size: 5 nm
growth constant K: 0.008395 nm^2/s
crossover time L0^2/K: 0.8272 h
rho l: 7.785e-16 ohm m^2
background resistivity: 5 microohm cm
background mean free path: 15.57 nm
initial excess resistivity: 1.181 microohm cm
1 h: L 7.43 nm, excess 0.7949, limit 1.0744 microohm cm
4 h: L 12.08 nm, excess 0.4890, limit 0.5372 microohm cm
16 h: L 22.55 nm, excess 0.2619, limit 0.2686 microohm cm
64 h: L 44.26 nm, excess 0.1334, limit 0.1343 microohm cm
log slope at 64 h: -0.4936
log slope from rate law, 30000 to 90000 h: -0.5
NEGLECTED EFFECTS
barrier width for comparison: 0.25 nm
p with that width, same barrier area: 0.02694
traced p / first-order p: 0.9668
initial wall rate / background rate: 0.2363
quantum-interference scale 1/(kF l): 0.005138
assumed activation energy: 2 eV
K factor for furnace 5 K hotter: 1.349
late excess factor for furnace 5 K hotter: 0.8609
assumed full-disorder excess: 7 microohm cm
error if order is 0.89, not 0.90: 0.1253 microohm cm
error for 1 K reading drift: 0.01667 microohm cm
film thickness: 50 nm
time for L to reach thickness: 81.89 h
\end{verbatim}
